# Circular dichroism from real-time Kohn–Sham propagation, and its origin dependence: test program

```python
"""
Result under test: circular dichroism from real-time Kohn-Sham propagation.
After a field impulse kappa along axis j the magnetic moment m_j is recorded.
The sum over the three runs, divided by kappa, is
    S(t) = 2 sum_n R_n cos(w_n t),   R_n = Im <0|mu|n>.<n|m|0>,
and its cosine transform over pi is the rotatory strength function R(w).
R_n does not depend on the origin in a complete basis with local potentials.
Symbols: mu = -r, m = -L/2 (atomic units), w_n excitation energies,
r_n = <0|r|n>, g_n = <0|grad|n>, l_n = <0|r x grad|n>.
Model: two electrons in a chiral trap, Hartree plus local-density exchange.
The real-time signal is compared with a separate linear-response
diagonalization. All quantities are in atomic units unless labelled.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, expm
from pyscf import gto

TRAP = np.array([0.4, 0.5, 0.6])      # trap frequencies, hartree
COUPLING = 0.02                       # coefficient of x*y
CHIRAL = 0.05                         # coefficient of x*y*z*exp(-RANGE r^2)
RANGE = 0.1
EXPONENT = 0.2                        # common Gaussian exponent
POINTS = 14                           # Gauss-Hermite points per axis
KICK, STEP, NSTEPS, DAMP = 1e-5, 0.2, 1500, 0.02
SHIFT = np.array([0.0, 0.0, 5.0])     # displacement of the origin, bohr


def make_basis(degree):
    """Cartesian Gaussians up to a degree; hydrogen is only a label here."""
    mol = gto.M(atom='H 0 0 0', charge=-1, spin=0, cart=True, verbose=0,
                basis={'H': [[l, [EXPONENT, 1.0]] for l in range(degree + 1)]})
    t, w = np.polynomial.hermite.hermgauss(POINTS)
    x = t / np.sqrt(2 * EXPONENT)
    wx = w * np.exp(t**2) / np.sqrt(2 * EXPONENT)
    xyz = np.array(np.meshgrid(x, x, x, indexing='ij')).reshape(3, -1)
    weight = np.einsum('i,j,k->ijk', wx, wx, wx).ravel()
    values = mol.eval_gto('GTOval_cart_deriv1', np.ascontiguousarray(xyz.T))
    ao, dao = np.ascontiguousarray(values[0]), values[1:]
    wao = ao * weight[:, None]
    overlap = wao.T @ ao
    assert np.allclose(overlap, mol.intor('int1e_ovlp_cart'), atol=1e-8)
    kinetic = 0.5 * sum(d.T @ (weight[:, None] * d) for d in dao)
    i, j = np.tril_indices(ao.shape[1])
    return SimpleNamespace(
        xyz=xyz, weight=weight, ao=ao, dao=dao, wao=wao, overlap=overlap,
        kinetic=kinetic, i=i, j=j, double=np.where(i == j, 1.0, 2.0),
        eri=mol.intor('int2e_cart', aosym='s4'),
        pos=np.array([wao.T @ (q[:, None] * ao) for q in xyz]),
        grad=np.array([wao.T @ d for d in dao]))


def rotor(b, origin):
    """Matrices of (r - origin) x grad by direct quadrature."""
    q = b.xyz - np.asarray(origin)[:, None]
    out = []
    for k in range(3):
        u, v = (k + 1) % 3, (k + 2) % 3
        out.append(b.wao.T @ (q[u][:, None] * b.dao[v]
                              - q[v][:, None] * b.dao[u]))
    return np.array(out)


def hartree(b, dens):
    """Coulomb matrices of a stack of symmetric density matrices."""
    packed = (dens[:, b.i, b.j] * b.double) @ b.eri
    out = np.empty_like(dens)
    out[:, b.i, b.j] = packed
    out[:, b.j, b.i] = packed
    return out


def exchange_potential(density):
    return -np.cbrt(3 * density / np.pi)


def ground_state(b, chiral):
    x, y, z = b.xyz
    v = 0.5 * (TRAP**2 @ b.xyz**2) + COUPLING * x * y
    v = v + chiral * x * y * z * np.exp(-RANGE * (x*x + y*y + z*z))
    core = b.kinetic + b.wao.T @ (v[:, None] * b.ao)
    dens = np.zeros_like(core)
    for _ in range(400):
        n = np.maximum(np.sum((b.ao @ dens) * b.ao, axis=1), 0)
        fock = core + hartree(b, dens[None])[0]
        fock += b.wao.T @ (exchange_potential(n)[:, None] * b.ao)
        eps, orb = eigh(0.5 * (fock + fock.T), b.overlap)
        new = 2 * np.outer(orb[:, 0], orb[:, 0])
        change = np.abs(new - dens).max()
        if change < 1e-10:
            break
        dens = dens + 0.4 * (new - dens)
    assert change < 1e-10
    return eps, orb


def linear_response(b, eps, orb):
    """Singlet excitations of one doubly occupied orbital."""
    occ, virt = orb[:, 0], orb[:, 1:]
    gap = eps[1:] - eps[0]
    pair = np.einsum('i,ja->aij', occ, virt)
    pair = 0.5 * (pair + pair.transpose(0, 2, 1))
    kernel = np.einsum('aij,i->aj', hartree(b, pair), occ) @ virt
    phi = b.ao @ occ
    n = np.maximum(2 * phi**2, 1e-30)
    fx = -(3 / np.pi)**(1 / 3) / 3 * n**(-2 / 3)
    prod = phi[:, None] * (b.ao @ virt)
    kernel = kernel + prod.T @ ((b.weight * fx)[:, None] * prod)
    root = np.sqrt(gap)
    omega2, vec = eigh(np.diag(gap**2)
                       + 2 * root[:, None] * (kernel + kernel.T) * root)
    assert omega2[0] > 0
    omega = np.sqrt(omega2)
    even = np.sqrt(2 * gap[:, None] / omega) * vec
    odd = np.sqrt(2 * omega / gap[:, None]) * vec

    def moments(op, amplitude):
        return (np.einsum('i,kij->kj', occ, op) @ virt @ amplitude).T
    return SimpleNamespace(
        w=omega, r=moments(b.pos, even), g=moments(b.grad, odd),
        l=moments(rotor(b, np.zeros(3)), odd),
        l_shift=moments(rotor(b, SHIFT), odd))


def strength(a, c):
    return 0.5 * np.sum(a * c, axis=1)


def real_times_complex(matrix, z):
    z = np.ascontiguousarray(z)
    return (matrix @ z.view(float)).view(complex)


def propagate(b, eps, orb):
    """Three kicked orbitals, symmetric splitting, in the KS eigenbasis."""
    pos = np.array([orb.T @ p @ orb for p in b.pos])
    c = np.array([expm(-1j * KICK * p)[:, 0] for p in pos]).T.copy()
    half = np.exp(-0.5j * STEP * (eps - eps[0]))[:, None]
    dens0 = 2 * np.outer(orb[:, 0], orb[:, 0])
    vx0 = exchange_potential(2 * (b.ao @ orb[:, 0])**2)[:, None]
    ao_t, orb_t = np.ascontiguousarray(b.ao.T), np.ascontiguousarray(orb.T)
    path = np.empty((NSTEPS + 1,) + c.shape, complex)
    path[0] = c
    for step in range(NSTEPS):
        c = half * c
        coef = real_times_complex(orb, c)
        psi = real_times_complex(b.ao, coef)
        dens = 2 * (np.einsum('ik,jk->kij', coef.real, coef.real)
                    + np.einsum('ik,jk->kij', coef.imag, coef.imag))
        dvh = hartree(b, dens - dens0)
        dvx = exchange_potential(2 * (psi.real**2 + psi.imag**2)) - vx0
        dvx *= b.weight[:, None]
        term = c
        for order in (1, 2):
            if order == 2:
                coef = real_times_complex(orb, term)
                psi = real_times_complex(b.ao, coef)
            force = np.einsum('kij,jk->ik', dvh, coef)
            force = force + real_times_complex(ao_t, dvx * psi)
            term = -1j * STEP / order * real_times_complex(orb_t, force)
            c = c + term
        c = half * c
        path[step + 1] = c
    return path


def expectation(path, orb, ops, odd):
    """Two-electron means [time, component, kick]; odd means -i times op."""
    out = []
    for op in ops:
        value = 2 * np.sum(path.conj() * ((orb.T @ op @ orb) @ path), axis=1)
        out.append(value.imag if odd else value.real)
    return np.array(out).transpose(1, 0, 2)


# A divergence-free current that carries a magnetic moment.
X, Y, Z = sp.symbols('x y z', real=True)
f = sp.exp(-X**2 - Y**2 - Z**2)
jx, jy = sp.diff(f, Y), -sp.diff(f, X)
assert sp.simplify(sp.diff(jx, X) + sp.diff(jy, Y)) == 0
loop_moment = (X * jy - Y * jx) / 2
for s in (X, Y, Z):
    loop_moment = sp.integrate(sp.expand(loop_moment), (s, -sp.oo, sp.oo))
loop_moment = float(loop_moment)
assert loop_moment > 1

# Linear response in growing bases.
bases, states, lr = {}, {}, {}
for degree in (3, 4, 5, 6):
    bases[degree] = make_basis(degree)
    states[degree] = ground_state(bases[degree], CHIRAL)
    lr[degree] = linear_response(bases[degree], *states[degree])
trace_change = {}
for degree, q in lr.items():
    change = strength(q.r, q.l_shift) - strength(q.r, q.l)
    assert np.allclose(change, 0.5 * np.cross(q.r, q.g) @ SHIFT, atol=1e-8)
    trace_change[degree] = np.abs(change[:3]).max()
    velocity = strength(q.g, q.l) / q.w
    assert np.allclose(velocity, strength(q.g, q.l_shift) / q.w, atol=1e-8)
best = lr[6]
part_change = 0.5 * best.r * (best.l_shift - best.l)
largest_part = np.abs(part_change[:3]).max()
assert trace_change[6] < 0.5 * trace_change[3]
assert trace_change[6] < 0.05 * largest_part

# Achiral limit: harmonic trap frequencies and no rotatory strength.
flat = linear_response(bases[6], *ground_state(bases[6], 0.0))
trap_matrix = np.diag(TRAP**2)
trap_matrix[0, 1] = trap_matrix[1, 0] = COUPLING
trap_modes = np.sqrt(np.linalg.eigvalsh(trap_matrix))
assert np.allclose(flat.w[:3], trap_modes, rtol=0.01)
assert np.abs(strength(flat.r, flat.l)[:3]).max() < 1e-6

# Mirror image and sum rule in the basis used for propagation.
b, (eps, orb), q = bases[5], states[5], lr[5]
R = strength(q.r, q.l)
mirror = linear_response(b, *ground_state(b, -CHIRAL))
R_mirror = strength(mirror.r, mirror.l)
assert np.abs(R[:3]).max() > 1e-4
assert np.allclose(R_mirror[:3], -R[:3], atol=1e-6)
assert abs(R.sum()) < 1e-8

# Real-time propagation against the diagonalization.
path = propagate(b, eps, orb)
norm_drift = np.abs(np.sum(np.abs(path)**2, axis=1) - 1).max()
assert norm_drift < 1e-9
time = STEP * np.arange(NSTEPS + 1)
dipole = expectation(path, orb, b.pos, False)
static = 2 * np.array([orb[:, 0] @ p @ orb[:, 0] for p in b.pos])
dipole = (dipole - static[None, :, None]) / KICK
momentum = expectation(path, orb, b.grad, True) / KICK
moment = -0.5 * expectation(path, orb, rotor(b, np.zeros(3)), True) / KICK
moved = -0.5 * expectation(path, orb, rotor(b, SHIFT), True) / KICK
signal = np.einsum('tjj->t', moment)
predicted = 2 * np.cos(np.outer(time, q.w)) @ R
signal_error = np.abs(signal - predicted).max() / np.abs(predicted).max()
assert signal_error < 0.03
assert abs(signal[0]) < 1e-3 * np.abs(signal).max()

# The two facts behind origin independence, seen in the time signals.
cross_xy, cross_yx = dipole[:, 0, 1], dipole[:, 1, 0]
reciprocity = np.abs(cross_xy - cross_yx).max() / np.abs(cross_xy).max()
assert reciprocity < 0.01
rate = (dipole[2:] - dipole[:-2]) / (2 * STEP)
rate_error = np.abs(rate - momentum[1:-1]).max() / np.abs(momentum).max()
assert rate_error < 0.05
time_parts = np.abs(np.einsum('tjj->tj', moved - moment)).max()
time_trace = np.abs(np.einsum('tjj->t', moved - moment)).max()
assert time_trace < 0.1 * time_parts

# Damped cosine transform against Lorentzian lines.
grid = np.concatenate([q.w[:3], np.linspace(0.2, 1.0, 161)])
quad = np.full(time.size, STEP)
quad[[0, -1]] *= 0.5
spectrum = np.cos(np.outer(grid, time)) @ (quad * signal
                                           * np.exp(-DAMP * time)) / np.pi
lines = sum(DAMP / ((grid[:, None] - s * q.w)**2 + DAMP**2) for s in (1, -1))
lines = lines @ R / np.pi
spectrum_error = np.abs(spectrum - lines).max() / np.abs(lines).max()
assert spectrum_error < 0.03

bohr = const.physical_constants['Bohr radius'][0]
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
cgs = (const.e * bohr * 1e3 * const.c
       * const.e * const.hbar / const.m_e * 1e3 * 1e40)

print('trap frequencies (hartree):', *TRAP)
print('xy coupling, chiral coefficient (a.u.):', COUPLING, CHIRAL)
print('range parameter, basis exponent (bohr^-2):', RANGE, EXPONENT)
print('kick (a.u.):', KICK, ' damping (hartree):', DAMP)
print('time step, total time (a.u.):', STEP, round(time[-1], 3))
print('basis functions for propagation, L=5:', b.ao.shape[1])
print('KS gaps, L=5 (hartree):', *np.round(eps[1:4] - eps[0], 4))
print('1 a.u. of R in 1e-40 esu^2 cm^2: %.2f' % cgs)
for k in range(3):
    print('line %d, L=5: w = %.4f hartree = %.2f eV'
          % (k + 1, q.w[k], q.w[k] * hartree_ev))
    print('  r_n (bohr): %.4f %.4f %.4f' % tuple(q.r[k] * np.sign(
        q.r[k][np.argmax(np.abs(q.r[k]))])))
    print('  R_n = %.6f a.u. = %.3f e-40 esu^2 cm^2' % (R[k], R[k] * cgs))
    print('  R_n of mirror image = %.6f a.u.' % R_mirror[k])
    print('  R(w_n) real time, line sum (a.u./hartree): %.5f %.5f'
          % (spectrum[k], lines[k]))
    print('  pi*damping*R(w_n), real time (a.u.): %.6f'
          % (np.pi * DAMP * spectrum[k]))
print('sum of all R_n, L=5 (a.u.): %.1e' % R.sum())
print('largest |S(t)| (a.u.): %.5f' % np.abs(signal).max())
print('signal error / largest signal: %.5f' % signal_error)
print('spectrum error / largest value: %.5f' % spectrum_error)
print('largest norm drift: %.1e' % norm_drift)
print('achiral modes, L=6 (hartree):', *np.round(flat.w[:3], 5))
print('exact trap modes (hartree):', *np.round(trap_modes, 5))
print('reciprocity error, relative: %.1e' % reciprocity)
print('error of p = dr/dt, relative: %.5f' % rate_error)
print('origin shift along z (bohr):', SHIFT[2])
print('largest change of one component of S (a.u.): %.5f' % time_parts)
print('largest change of the trace S (a.u.): %.6f' % time_trace)
print('largest change of one component of R_n, L=6: %.5f a.u.' % largest_part)
for degree, q in lr.items():
    print('L=%d: largest trace change of R_n = %.6f a.u.'
          % (degree, trace_change[degree]))
    print('  R_n length   (a.u.): %.6f %.6f %.6f'
          % tuple(strength(q.r, q.l)[:3]))
    print('  R_n velocity (a.u.): %.6f %.6f %.6f'
          % tuple((strength(q.g, q.l) / q.w)[:3]))
print('moment of the divergence-free current (a.u.): %.4f' % loop_moment)
print('success')
```

Printed output:

```
trap frequencies (hartree): 0.4 0.5 0.6
xy coupling, chiral coefficient (a.u.): 0.02 0.05
range parameter, basis exponent (bohr^-2): 0.1 0.2
kick (a.u.): 1e-05  damping (hartree): 0.02
time step, total time (a.u.): 0.2 300.0
basis functions for propagation, L=5: 56
KS gaps, L=5 (hartree): 0.2923 0.4182 0.5241
1 a.u. of R in 1e-40 esu^2 cm^2: 471.44
line 1, L=5: w = 0.3937 hartree = 10.71 eV
  r_n (bohr): 1.5578 -0.3341 0.0000
  R_n = -0.002580 a.u. = -1.216 e-40 esu^2 cm^2
  R_n of mirror image = 0.002580 a.u.
  R(w_n) real time, line sum (a.u./hartree): -0.03624 -0.03647
  pi*damping*R(w_n), real time (a.u.): -0.002277
line 2, L=5: w = 0.5026 hartree = 13.68 eV
  r_n (bohr): 0.2962 1.3775 0.0000
  R_n = 0.013969 a.u. = 6.585 e-40 esu^2 cm^2
  R_n of mirror image = -0.013969 a.u.
  R(w_n) real time, line sum (a.u./hartree): 0.20651 0.20725
  pi*damping*R(w_n), real time (a.u.): 0.012975
line 3, L=5: w = 0.5955 hartree = 16.20 eV
  r_n (bohr): -0.0000 -0.0000 1.2739
  R_n = -0.021603 a.u. = -10.185 e-40 esu^2 cm^2
  R_n of mirror image = 0.021603 a.u.
  R(w_n) real time, line sum (a.u./hartree): -0.32935 -0.33035
  pi*damping*R(w_n), real time (a.u.): -0.020694
sum of all R_n, L=5 (a.u.): -2.0e-17
largest |S(t)| (a.u.): 0.14248
signal error / largest signal: 0.00509
spectrum error / largest value: 0.00398
largest norm drift: 7.5e-15
achiral modes, L=6 (hartree): 0.39508 0.50484 0.60061
exact trap modes (hartree): 0.39466 0.50423 0.6
reciprocity error, relative: 7.0e-11
error of p = dr/dt, relative: 0.00208
origin shift along z (bohr): 5.0
largest change of one component of S (a.u.): 2.04130
largest change of the trace S (a.u.): 0.000710
largest change of one component of R_n, L=6: 0.51213 a.u.
L=3: largest trace change of R_n = 0.000186 a.u.
  R_n length   (a.u.): -0.001661 0.011808 -0.020622
  R_n velocity (a.u.): -0.001674 0.011803 -0.020240
L=4: largest trace change of R_n = 0.000211 a.u.
  R_n length   (a.u.): -0.003084 0.015319 -0.022208
  R_n velocity (a.u.): -0.003064 0.015261 -0.022094
L=5: largest trace change of R_n = 0.000135 a.u.
  R_n length   (a.u.): -0.002580 0.013969 -0.021603
  R_n velocity (a.u.): -0.002577 0.013941 -0.021568
L=6: largest trace change of R_n = 0.000020 a.u.
  R_n length   (a.u.): -0.002735 0.014258 -0.021554
  R_n velocity (a.u.): -0.002733 0.014242 -0.021531
moment of the divergence-free current (a.u.): 5.5683
success
```
